# Resonant terahertz photoresponse of a gated channel with open drain

## Setting and result

A two-dimensional electron channel of length \(L\) lies under a gate. Atomic units with \(e=\hbar=1\) are used in the algebra; \(m\) is the effective mass and \(\tau\) the momentum relaxation time. Let \(U(x,t)\) be the gate-to-channel voltage above threshold, called the swing. The electron density is \(CU\), with \(C\) the gate capacitance per area, and \(v\) is the electron drift velocity.

The assumptions are:

1. The capacitance is local: the voltage varies slowly along \(x\) on the scale of the gate distance \(d\).
2. The flow is one-dimensional, without electron pressure or viscosity.
3. The source holds \(U(0,t)=U_0+U_a\cos\omega t\), whatever current flows.
4. The drain is open at dc and at every frequency present: \(v(L,t)=0\).
5. \(U_a\) is small enough for an expansion to second order, and transients have died out.

Define the plasma wave speed \(s=\sqrt{U_0/m}\) and the complex wavenumber \(k=k'+ik''\), with \(k',k''>0\), by
\[
k^2=\frac{\omega(\omega+i/\tau)}{s^2},\qquad
R=\sqrt{1+\frac1{\omega^2\tau^2}},\qquad \beta=\frac2R .
\]

**Theorem.** To order \(U_a^2\), the mean swing at the drain rises by
\[
\Delta U=\frac{U_a^2}{4U_0}f(\omega),\qquad
f=\frac{(1+\beta)\sinh^2k''L+(\beta-1)\sin^2k'L}{\sinh^2k''L+\cos^2k'L}.
\]
If \(\kappa=L/(2s\tau)\ll1\), then \(f\) has peaks near the odd quarter-wave frequencies
\[
\omega_n=\frac{(2n-1)\pi s}{2L},\qquad n=1,2,\dots,
\]
and near each of them, to leading order,
\[
f\simeq\frac{(s/L)^2}{(\omega-\omega_n)^2+1/(4\tau^2)} .
\]
The height is about \(1/\kappa^2=4(s\tau/L)^2\), and the full width at half maximum is about \(1/\tau\).

The single condition \(\kappa\ll1\) covers both "short" and "weakly damped", because \(\omega_n\tau=(2n-1)\pi/(4\kappa)\) is then large as well. A positive \(\Delta U\) means that electrons accumulate at the drain, which therefore becomes negative with respect to the source.

## Equations of motion

At fixed gate voltage the channel potential is a constant minus \(U\). An electron, of charge \(-1\), feels the force \(-\partial U/\partial x\): it is pushed from dense to dilute regions. Momentum balance and continuity read
\[
\frac{\partial v}{\partial t}+v\frac{\partial v}{\partial x}+\frac1m\frac{\partial U}{\partial x}+\frac v\tau=0,\qquad
\frac{\partial U}{\partial t}+\frac{\partial(Uv)}{\partial x}=0 .
\]
Write \(U=U_0+U_1+U_2\) and \(v=v_1+v_2\), the index giving the power of \(U_a\). There is no zeroth-order velocity, since the drain is open.

## Lemma 1: the standing wave

**Lemma 1.** With \(U_1=\mathrm{Re}\,[A(x)e^{-i\omega t}]\) and \(v_1=\mathrm{Re}\,[B(x)e^{-i\omega t}]\),
\[
A=U_a\frac{\cos k(L-x)}{\cos kL},\qquad
B=-\frac{i\omega U_a}{U_0k}\,\frac{\sin k(L-x)}{\cos kL}.
\]

*Proof.* The first-order equations are
\[
\left(-i\omega+\frac1\tau\right)B+\frac{A'}m=0,\qquad -i\omega A+U_0B'=0 .
\]
Differentiate the first and insert \(B'=i\omega A/U_0\) from the second:
\[
A''=-\frac m{U_0}\left(-i\omega+\frac1\tau\right)i\omega A
=-\frac{\omega^2+i\omega/\tau}{s^2}A=-k^2A .
\]
At the drain \(B(L)=0\), so the first equation gives \(A'(L)=0\), which selects the cosine of \(k(L-x)\). The source condition \(A(0)=U_a\) fixes its amplitude. Integrating \(B'=i\omega A/U_0\) from \(x\) to \(L\), with \(B(L)=0\), gives \(B\). ∎

The source is a voltage node of the free oscillation and the drain a voltage antinode. This is why a quarter wavelength, or an odd number of them, fits the channel.

## Lemma 2: the mean voltage

**Lemma 2.** With angle brackets for the average over a period,
\[
\Delta U=m\left[\frac{\langle v_1(0)^2\rangle}2+\frac1{U_0\tau}\int_0^L\langle U_1v_1\rangle\,dx\right].
\]

*Proof.* Averaging removes time derivatives of periodic quantities. From here \(U_2\) and \(v_2\) denote second-order means. Continuity becomes
\[
\frac{d}{dx}\left(U_0v_2+\langle U_1v_1\rangle\right)=0 .
\]
The bracket is the mean current divided by \(C\), and it vanishes at the drain. Hence \(U_0v_2=-\langle U_1v_1\rangle\) everywhere: the wave carries electrons towards the drain, and a mean drift returns them.

Since \(v\,\partial v/\partial x=\partial(v^2/2)/\partial x\), averaged momentum balance is
\[
\frac d{dx}\left(\frac{\langle v_1^2\rangle}2+\frac{U_2}m\right)+\frac{v_2}\tau=0 .
\]
Integrate from \(0\) to \(L\). The source fixes \(U_2(0)=0\), and the drain fixes \(v_1(L)=0\), so
\[
\frac{U_2(L)}m=\frac{\langle v_1(0)^2\rangle}2-\frac1\tau\int_0^Lv_2\,dx .
\]
Substituting \(v_2\) gives the lemma. ∎

The first term is a Bernoulli pressure: the mean voltage is higher where the electrons are at rest than where they oscillate. The second is the voltage that drives the return drift against friction.

## Proof of the formula for f

The real and imaginary parts of \(k^2\), and its modulus, give
\[
k'^2-k''^2=\frac{\omega^2}{s^2},\qquad
2k'k''=\frac{\omega}{s^2\tau},\qquad
|k|^2=\frac{\omega^2R}{s^2}.
\]

**Kinetic part.** Since \(\langle v_1(0)^2\rangle=|B(0)|^2/2\) and \(m=U_0/s^2\),
\[
\frac m2\langle v_1(0)^2\rangle=\frac m4\,\frac{\omega^2U_a^2}{U_0^2|k|^2}|\tan kL|^2
=\frac{U_a^2}{4U_0}\,\frac{|\tan kL|^2}R .
\]
The contribution to \(f\) is therefore \(f_K=|\tan kL|^2/R\).

**Friction part.** Put \(y=L-x\). Then \(\langle U_1v_1\rangle=\tfrac12\mathrm{Re}(AB^*)\), with
\[
AB^*=\frac{i\omega U_a^2}{U_0k^*|\cos kL|^2}\cos(ky)\sin(k^*y).
\]
The product formula for a cosine and a sine gives
\[
\cos(ky)\sin(k^*y)=\tfrac12\left[\sin2k'y-i\sinh2k''y\right].
\]
With \(1/k^*=(k'+ik'')/|k|^2\), the real part needed is
\[
\mathrm{Re}\left[i(k'+ik'')(\sin2k'y-i\sinh2k''y)\right]=k'\sinh2k''y-k''\sin2k'y .
\]
Therefore
\[
\langle U_1v_1\rangle=\frac{\omega U_a^2}{4U_0|k|^2|\cos kL|^2}\left(k'\sinh2k''y-k''\sin2k'y\right).
\]
The integrals of \(\sinh2k''y\) and \(\sin2k'y\) from \(0\) to \(L\) are \(\sinh^2(k''L)/k''\) and \(\sin^2(k'L)/k'\). Multiply by \(m/(U_0\tau)=1/(s^2\tau)\) and use \(\omega/(s^2\tau)=2k'k''\). The contribution to \(f\) is
\[
f_F=\frac{2\left(k'^2\sinh^2k''L-k''^2\sin^2k'L\right)}{|k|^2|\cos kL|^2}.
\]

**Sum.** The relations for \(k\) give \(2k'^2/|k|^2=1+1/R\) and \(2k''^2/|k|^2=1-1/R\). Also
\[
|\sin kL|^2=\sin^2k'L+\sinh^2k''L,\qquad |\cos kL|^2=\cos^2k'L+\sinh^2k''L .
\]
Over the common denominator \(|\cos kL|^2\), the coefficient of \(\sinh^2k''L\) is \(1/R+1+1/R=1+\beta\), and that of \(\sin^2k'L\) is \(1/R-1+1/R=\beta-1\). This proves the first part of the theorem. ∎

## Proof of the resonance law

For \(\omega\tau\gg1\), expansion of the relations for \(k\) gives
\[
k'\simeq\frac\omega s\left(1+\frac1{8\omega^2\tau^2}\right),\quad
k''L\simeq\kappa\left(1-\frac1{8\omega^2\tau^2}\right),\quad
\beta\simeq2-\frac1{\omega^2\tau^2}.
\]
Let \(\theta=k'L-(n-\tfrac12)\pi\) and \(S=\sinh^2k''L\). Then \(\cos^2k'L=\sin^2\theta\), and
\[
f=\frac{(1+\beta)S+(\beta-1)\cos^2\theta}{S+\sin^2\theta}.
\]
To leading order the numerator is 1, \(S=\kappa^2\) and \(\theta=(\omega-\omega_n)L/s\), so \(f=1/(\theta^2+\kappa^2)\). Multiplying above and below by \((s/L)^2\), with \(\kappa s/L=1/(2\tau)\), gives the stated Lorentzian. It falls to half its height at \(\omega-\omega_n=\pm1/(2\tau)\). ∎

The next corrections show how good this is.

**Position.** At fixed \(\beta\) and \(S\), \(f\) is largest at \(\theta=0\). The slow variation of \(\beta\) and \(S\) with frequency moves the maximum. Setting the derivative of \(\ln f\) to zero near the peak gives
\[
\frac{2\theta}{\kappa^2}\frac Ls=\frac2{\omega^3\tau^2}-\frac1{2\omega^3\tau^2},
\]
where the first term on the right comes from \(\beta\) and the second from \(k''L\). Thus \(\theta\) is of order \(\kappa^4\) and may be dropped here. The condition \(k'L=(n-\tfrac12)\pi\) then gives
\[
\omega_{\rm peak}\simeq\omega_n-\frac1{8\omega_n\tau^2}.
\]

**Height.** At \(\theta=0\), \(f=1+\beta+(\beta-1)/S\). Insert \(S\simeq\kappa^2[1-1/(4\omega_n^2\tau^2)+\kappa^2/3]\) and \(1/(\omega_n\tau)^2=16\kappa^2/[\pi^2(2n-1)^2]\):
\[
f_{\rm peak}\simeq\frac1{\kappa^2}+\frac83-\frac{12}{\pi^2(2n-1)^2}.
\]

**Width.** Let \(q=\sin^2\theta\) at half height and \(c=(1+\beta)/(\beta-1)\). The half-height condition is \(2S(1-q+cS)=(1+cS)(S+q)\), so
\[
q=\frac{S(1+cS)}{1+(c+2)S}\simeq S(1-2S).
\]
Expanding the square root, the hyperbolic sine and the arcsine gives \(\theta=\pm k''L(1-\tfrac23\kappa^2)\). The factor \(1-1/(8\omega^2\tau^2)\) in \(k''L\) cancels against the same factor in \(d\theta/d\omega\). The slopes of \(\beta\) and \(S\) move both half-height points the same way, so at this order they do not change the distance between them:
\[
\text{full width}\simeq\frac1\tau\left(1-\frac23\kappa^2\right).
\]

## Remarks

**Why momentum relaxation sets the width.** A free mode has \(U_1(0)=0\) and \(v_1(L)=0\), hence \(kL=(n-\tfrac12)\pi\), and
\[
\omega^2+\frac{i\omega}\tau=\omega_n^2,\qquad
\omega=-\frac i{2\tau}\pm\sqrt{\omega_n^2-\frac1{4\tau^2}} .
\]
Its amplitude decays at \(1/(2\tau)\) and its energy at \(1/\tau\). Friction removes kinetic energy at the rate \(2/\tau\), but on average half of the energy of a weakly damped wave is kinetic. The dc signal is quadratic in the amplitude, so its width is the energy decay rate.

**Which term makes the peak.** At a peak, \(f_F=1+1/R-(1-1/R)/S\), which tends to \(2-8/[\pi^2(2n-1)^2]\) as \(\kappa\to0\), while \(f_K\) grows as \(1/\kappa^2\). The convective term \(v\,\partial v/\partial x\) therefore supplies the resonant signal. This relies on assumption 3, which holds the voltage at a point where the electrons already oscillate at full speed. Even at the moderate damping \(L/(s\tau)=0.5\), the friction part at \(\omega_1\) is 1.19 out of \(f=17.35\).

**Other limits.** At \(k'L=n\pi\), between the peaks, \(f=(1+\beta)S/(1+S)\simeq3\kappa^2\). In a long channel, \(k''L\gg1\), the wave dies before it reaches the drain and \(f\to1+\beta\), without resonances. If \(\omega\to0\) at fixed \(L\), the whole channel follows the source voltage and \(f\to0\). If \(\tau\to\infty\), \(f\to\tan^2(\omega L/s)\), which diverges at \(\omega_n\); the expansion in \(U_a\) fails there.

**Size of the drive.** At resonance \(|\tan kL|\simeq1/\kappa\), so the velocity amplitude at the source is \(a=U_a/(U_0\kappa)\) in units of \(s\). The theorem needs \(a\ll1\). Higher-order frequency shifts are expected to be of relative size \(a^2\), and they must stay below the relative linewidth, of order \(\kappa\). This gives the stricter estimate \(a^2\ll\kappa\).

## A cooled GaN transistor channel

Take rough typical values for a GaN channel at 77 K: mass \(0.2\,m_e\), mobility 10000 cm²/Vs, relative permittivity 9, \(d=20\) nm, \(L=200\) nm and \(U_0=2\) V. The drive is \(U_a=2\) mV. Restoring units, \(s=\sqrt{eU_0/m}=1326\) nm/ps, and \(\tau\), the mobility times \(m/e\), is 1.137 ps. Then
\[
\frac{s\tau}L=\frac{1326\times1.137}{200}=7.54,\qquad
\kappa=\frac1{2\times7.54}=0.0663,\qquad \omega_1\tau=11.8 .
\]
Maximizing \(f\) numerically and solving for its half-height points gives, in meV:

| \(n\) | \(\hbar\omega_n\) | peak | width | \(f\) |
|---|---|---|---|---|
| 1 | 6.856 | 6.850 | 0.577 | 229 |
| 2 | 20.568 | 20.566 | 0.577 | 230 |
| 3 | 34.280 | 34.278 | 0.577 | 230 |

The extra digits show the small shifts within the model. The widths lie just below \(\hbar/\tau=0.579\) meV, as the correction \(\tfrac23\kappa^2\) requires. These values assume a source that has no resistance and holds the voltage right at the channel entrance. An ordinary contact does not reach this limit, as shown below. In this limit the first peak is at 1.66 THz with a width of 0.14 THz. Its dc signal is
\[
\Delta U=\frac{(2\ \mathrm{mV})^2}{4\times2\ \mathrm V}\times229=0.114\ \mathrm{mV}.
\]
Here \(a=0.015\), so \(a^2\approx2\times10^{-4}\) is far below \(\kappa\).

## Where a real device departs from the theorem

**Finite gate distance.** For a charge wave of wavenumber \(p\) in a uniform dielectric, the image in the gate replaces the local factor \(2pd\) by \(1-e^{-2pd}\). The frequency is multiplied by \([(1-e^{-2pd})/(2pd)]^{1/2}\). With \(p=\omega_n/s\) this is 0.93, 0.80 and 0.71 for the three peaks. These factors belong to an endless wave; the fringe field at the end of the channel lowers the frequencies further. Take a wide gate, a grounded wall at the source and an electron sheet of uniform equilibrium density that simply ends at the drain. Solving the electrostatics numerically then gives 0.85, 0.77 and 0.69. The first peak moves down by about 1.0 meV, more than a linewidth, and the series is no longer in the ratio 1:3:5. The permittivity of GaN also rises with frequency towards its polar phonons, at roughly 69 meV (transverse) and 91 meV (longitudinal). For a field along the growth axis, as under the gate, the transverse energy is nearer 66 meV. If the barrier is taken to have the phonons of GaN, the local model lowers the second and third peaks by about 2% and 6%, and the first by only 0.2 to 0.3%; the third-peak shift lies between 5.5% and 6.6%, depending on which transverse energy is used.

**Drain capacitance.** A capacitance \(C_d\) per width lets ac current leave the channel. Equating \(CU_0v_1(L)\) to \(C_d\,\partial U_1/\partial t\) for an undamped mode \(U_1\propto\sin(zx/L)\), with \(z=\omega L/s\), gives \(\cot z=zC_d/(CL)\). An assumed 0.1 pF/mm is 13% of the channel capacitance and lowers the first frequency by 11%.

**Source region.** The theorem holds the voltage where the electrons already have the full channel velocity. Suppose instead that it is held at the wide end of a short, smooth funnel, \(w\) times wider than the channel. Current conservation makes the velocity there about \(w\) times smaller. The averaged momentum balance, integrated from that end, contains only this smaller velocity, so the kinetic part \(f_K\) is divided by about \(w^2\). A source layer of higher electron density slows the flow in the same way. For large \(w\) little more than the friction part, about 1.2 in \(f\) at the first peak, is left of the resonant dc signal, although the plasma resonance itself remains. The values of \(f\) and \(\Delta U\) quoted for this transistor therefore apply only if the voltage is held at the channel entrance.

**Contact resistance.** Let a resistance \(r\) (times width) separate the source terminal, with ac amplitude \(E\), from the channel. The current into the channel is \(CU_0B(0)=-i\omega C A(0)\tan(kL)/k\), and \(A(0)\) equals \(E\) minus \(r\) times this current. With \(Z_0=1/(Cs)\),
\[
\frac{A(0)}E=\left[1-i\frac r{Z_0}\frac\omega{sk}\tan kL\right]^{-1}.
\]
No dc current flows, so a linear \(r\) causes no mean voltage drop. If it connects directly to the channel entrance, \(f\), referred to \(E\), is multiplied by \(|A(0)/E|^2\). At resonance \(\tan kL\simeq i/\kappa\), and the height becomes
\[
f_{\rm peak}\simeq\frac1{(\kappa+r/Z_0)^2}.
\]
Without friction the bracket vanishes at \(\omega L/s=\pi/2-i\,\mathrm{artanh}(r/Z_0)\) for \(r<Z_0\). When friction is weak, the contact thus adds about \(2(s/L)\,\mathrm{artanh}(r/Z_0)\) to the energy decay rate. For small \(r/Z_0\) the width doubles at \(r=\kappa Z_0\), which is half the dc channel resistance \(L/(Cs^2\tau)\).

Here \(Z_0=0.189\) Ω mm, so 0.0125 Ω mm already doubles the width. The dc resistance of even a perfect ohmic contact exceeds this. At 77 K the mean free path, the Fermi velocity times \(\tau\), is about 370 nm, longer than the channel. At dc, a source that absorbs arriving electrons and emits an equilibrium distribution then acts as a resistance of half the Sharvin value, \((h/2e^2)\,\pi/(2k_F)\approx0.036\) Ω mm, where \(k_F\) is the Fermi wavenumber. If this dc value is carried over to the plasma frequency, the formulas above give \(f_{\rm peak}\approx15\) and an energy decay width of about 2.3 meV. These are rough estimates, because without frequent collisions the electrons near the contact do not follow the fluid equations. A contact of 0.1 Ω mm, low for such transistors as a rough figure, gives \(f_{\rm peak}\simeq1/(0.066+0.529)^2=2.8\) instead of 229. The lowest eigenvalue of a finite-difference model of the channel with this resistor gives an energy decay width of 5.8 meV, ten times \(\hbar/\tau\). At such strong damping the dc signal is no longer a narrow Lorentzian, and its full width at half maximum is smaller, about 4.6 meV. Of the departures estimated here, this one changes the linewidth most: with such a contact, treated as a pure resistance, the linewidth no longer measures momentum relaxation.

**Temperature.** At 300 K, with a mobility of 1800 cm²/Vs and everything else fixed, \(\omega_1\tau=2.1\). With ideal contacts the first peak then has \(f=8.8\) and a width of 3.0 meV.

**Electron gas.** The density \(5.0\times10^{12}\) cm⁻² gives a Fermi energy \(E_F=60\) meV, against \(k_BT=6.6\) meV, so the gas is degenerate. If electron collisions are slow compared with \(\omega\), Fermi pressure adds \(\tfrac34v_F^2\) to \(s^2\), where \(v_F\) is the Fermi velocity, and raises the frequency by 2.2% at fixed density. At fixed swing the shift is only about 0.7%, because part of the swing, \(E_F/e\), then goes into filling the band and the density is about 3% lower. A mass growing as \(1+2E_F/E_g\), with a gap \(E_g=3.4\) eV, lowers it by 1.7%. For shear stress relaxing with a single time \(\tau_c\), the viscosity is \(\tfrac14v_F^2\tau_c/(1+\omega^2\tau_c^2)\), at most \(v_F^2/(8\omega)\). The resulting broadening of the first peak is at most about 9% of \(1/\tau\). The swing changes the field under the gate by \(U_0/d=1.0\) MV/cm from its value at threshold; for comparison, the breakdown field of GaN is roughly 3 MV/cm.

Numerical values quoted here were computed with a short program.
